# Why hydrogen gas can reduce ruthenium dioxide but not silica: a numerical check

```python
"""
Result under test: MO2 + 2 H2 -> M + 2 H2O is downhill when
p(H2O)/p(H2) < exp(-DG0/(2 kT)), DG0 = 2 g(H2O) - g(MO2).
Here g is a standard formation free energy in eV per formula unit,
p a partial pressure, k the Boltzmann constant and T the temperature.
Rough formation energies show that H2 may reduce RuO2 but not SiO2.
A separate impact model shows how an activation barrier sets the speed.
Material inputs are rough; pressures and barriers are model choices.
"""
import math
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

mp.mp.dps = 120
temperature = 298.15
k_ev = const.k / const.e
kt = k_ev * temperature
torr = const.torr
standard_torr = const.bar / torr

# Rough standard formation free energies, eV per formula unit.
formation = {
    "H2": 0.0, "H2O": -2.4, "H": 2.1, "SiH4": 0.6, "SiO": -1.3,
    "Ru": 0.0, "RuO2": -2.6, "Si": 0.0, "SiO2": -8.9,
}
# Model partial pressures, Torr.
pressure = {"H2": 0.02, "H2O": 1e-7, "H": 1e-6,
            "SiH4": 1e-12, "SiO": 1e-12}
reactions = {
    "RuO2 + 2 H2": {"RuO2": -1, "H2": -2, "Ru": 1, "H2O": 2},
    "SiO2 + 2 H2": {"SiO2": -1, "H2": -2, "Si": 1, "H2O": 2},
    "SiO2 + 4 H": {"SiO2": -1, "H": -4, "Si": 1, "H2O": 2},
    "SiO2 + 4 H2 to SiH4": {"SiO2": -1, "H2": -4, "SiH4": 1, "H2O": 2},
    "SiO2 + H2 to SiO gas": {"SiO2": -1, "H2": -1, "SiO": 1, "H2O": 1},
}


def total_gibbs(amounts, total_pressure):
    """Gibbs energy of pure solids and an ideal gas at fixed T and pressure."""
    gas_total = sum(n for s, n in amounts.items() if s in pressure)
    energy = mp.mpf(0)
    for species, amount in amounts.items():
        potential = mp.mpf(formation[species])
        if species in pressure:
            partial = amount / gas_total * total_pressure
            potential += mp.mpf(kt) * mp.log(partial / standard_torr)
        energy += amount * potential
    return energy


def standard_change(reaction):
    return sum(nu * formation[s] for s, nu in reaction.items())


def actual_change(reaction):
    gas_term = sum(nu * math.log(pressure[s] / standard_torr)
                   for s, nu in reaction.items() if s in pressure)
    return standard_change(reaction) + kt * gas_term


# Differentiate the whole-system Gibbs energy along every reaction.
operating_amounts = {s: mp.mpf(p) for s, p in pressure.items()}
operating_amounts.update({s: mp.mpf(1) for s in ("Ru", "RuO2", "Si", "SiO2")})
operating_total = sum(mp.mpf(p) for p in pressure.values())
for reaction in reactions.values():
    def gibbs_along_reaction(extent, stoich=reaction):
        shifted = {s: n + extent * stoich.get(s, 0)
                   for s, n in operating_amounts.items()}
        return total_gibbs(shifted, operating_total)
    numerical_change = float(mp.diff(gibbs_along_reaction, 0))
    assert abs(numerical_change - actual_change(reaction)) < 1e-10


def equilibrium_log_ratio(metal, oxide):
    """Minimize G for one unit of initial H2 and excess oxide."""
    def closed_system(log_ratio):
        ratio = mp.exp(log_ratio)
        water = ratio / (1 + ratio)
        amounts = {"H2": 1 / (1 + ratio), "H2O": water,
                   metal: water / 2, oxide: 1 - water / 2}
        return total_gibbs(amounts, mp.mpf(pressure["H2"]))
    low, high = mp.mpf(-150), mp.mpf(150)
    assert mp.diff(closed_system, low) < 0 < mp.diff(closed_system, high)
    for _ in range(65):
        middle = (low + high) / 2
        if mp.diff(closed_system, middle) > 0:
            high = middle
        else:
            low = middle
    return float((low + high) / 2)


dg_ru = standard_change(reactions["RuO2 + 2 H2"])
dg_si = standard_change(reactions["SiO2 + 2 H2"])
for metal, oxide, energy in (("Ru", "RuO2", dg_ru), ("Si", "SiO2", dg_si)):
    minimized = equilibrium_log_ratio(metal, oxide)
    assert abs(minimized + energy / (2 * kt)) < 1e-9
ratio_ru = math.exp(-dg_ru / (2 * kt))
ratio_si = math.exp(-dg_si / (2 * kt))
operating_ratio = pressure["H2O"] / pressure["H2"]
assert ratio_si < operating_ratio < ratio_ru
assert formation["SiO2"] / 2 < formation["H2O"] < formation["RuO2"] / 2

# Water pressure and mean molecule number for silica in equilibrium with solid Si.
silica_water = ratio_si * pressure["H2"]
chamber_volume = 1.0
water_count = silica_water * torr * chamber_volume / (const.k * temperature)
assert water_count < 1


def impingement(pressure_torr, mass_amu):
    mass = mass_amu * const.atomic_mass
    return pressure_torr * torr / math.sqrt(
        2 * math.pi * mass * const.k * temperature)


def integrated_flux(pressure_torr, mass_amu, barrier):
    """Integrate the normal-velocity distribution above an energy barrier."""
    mass = mass_amu * const.atomic_mass
    density = pressure_torr * torr / (const.k * temperature)
    speed = math.sqrt(2 * const.k * temperature / mass)
    start = math.sqrt(barrier / kt)
    integral = quad(lambda u: u * math.exp(-u * u), start, start + 8,
                    epsabs=0, epsrel=1e-10)[0]
    return density * speed / math.sqrt(math.pi) * integral


mass_h2, mass_water = 2.016, 18.015
flux_h2 = impingement(pressure["H2"], mass_h2)
for barrier in (0.0, 0.5, 1.0):
    direct = integrated_flux(pressure["H2"], mass_h2, barrier)
    assert abs(direct / (flux_h2 * math.exp(-barrier / kt)) - 1) < 1e-8

oxygen_sites = 10e18
barriers = (0.5, 0.8, 1.0)
times = [oxygen_sites / integrated_flux(pressure["H2"], mass_h2, b)
         for b in barriers]
barrier_one_year = kt * math.log(flux_h2 * const.year / oxygen_sites)
check_time = oxygen_sites / integrated_flux(
    pressure["H2"], mass_h2, barrier_one_year)
assert abs(check_time / const.year - 1) < 1e-8
silica_time = oxygen_sites / impingement(silica_water, mass_water)

# Atom pressure at which silica reduction to solid silicon changes direction.
dg_atom = standard_change(reactions["SiO2 + 4 H"])
water_term = 2 * kt * math.log(pressure["H2O"] / standard_torr)
atom_threshold = standard_torr * math.exp((dg_atom + water_term) / (4 * kt))
thermal_atoms = standard_torr * math.sqrt(
    pressure["H2"] / standard_torr) * math.exp(-formation["H"] / kt)
assert thermal_atoms < atom_threshold < pressure["H"]
assert actual_change(reactions["SiO2 + 4 H"]) < 0
assert actual_change(reactions["SiO2 + 4 H2 to SiH4"]) > 0
assert actual_change(reactions["SiO2 + H2 to SiO gas"]) > 0

# Rough allowances for effects absent from the bulk room-temperature model.
hot_temperature = 400.0
reaction_entropy = 1e-3
heat_capacity_change = -2e-4
heating_shift = -reaction_entropy * (hot_temperature - temperature)
cp_shift = heat_capacity_change * (
    hot_temperature - temperature
    - hot_temperature * math.log(hot_temperature / temperature))
cp_integral = quad(lambda t: heat_capacity_change * (1 - hot_temperature / t),
                   temperature, hot_temperature)[0]
assert abs(cp_shift - cp_integral) < 1e-12
surface_energy = 2.0
film_thickness = 1.0
surface_ev_nm2 = surface_energy * 1e-18 / const.e
surface_ru = surface_ev_nm2 * 0.032 / film_thickness
surface_si = surface_ev_nm2 * 0.045 / film_thickness
alloy_gain, glass_gain = 1.0, 0.1
rounding_error = 3 * 0.05
hot_pressure_term = 2 * k_ev * hot_temperature * math.log(operating_ratio)
silica_adverse = (dg_si + heating_shift - abs(cp_shift) + hot_pressure_term
                  - surface_si - alloy_gain - glass_gain - rounding_error)
ru_adverse = (actual_change(reactions["RuO2 + 2 H2"])
              + surface_ru + rounding_error)
assert silica_adverse > 0 and ru_adverse < 0

# Thermal transmission through a parabolic hydrogen-transfer barrier.
barrier_quantum = 0.12
reduced_quantum = barrier_quantum / kt
tunnelling = (reduced_quantum / 2) / math.sin(reduced_quantum / 2)
transmission = quad(
    lambda x: math.exp(-x) / (1 + math.exp(-2 * math.pi * x / reduced_quantum)),
    -100, 50, points=[-10, 0, 10], limit=200)[0]
assert abs(transmission / tunnelling - 1) < 1e-7

print(f"Temperature: {temperature:.2f} K; kT: {kt:.5f} eV")
print(f"Standard pressure: {standard_torr:.2f} Torr")
for species in ("H2O", "RuO2", "SiO2", "H", "SiH4", "SiO"):
    print(f"Rough formation free energy {species}: {formation[species]:.1f} eV")
print(f"Per O atom, RuO2: {formation['RuO2']/2:.2f} eV")
print(f"Per O atom, H2O: {formation['H2O']:.2f} eV")
print(f"Per O atom, SiO2: {formation['SiO2']/2:.2f} eV")
for species, value in pressure.items():
    print(f"Model partial pressure {species}: {value:.1e} Torr")
for name, reaction in reactions.items():
    print(f"{name}: standard {standard_change(reaction):.2f} eV; "
          f"actual {actual_change(reaction):.2f} eV")
print(f"Operating H2O/H2 ratio: {operating_ratio:.1e}")
print(f"Threshold H2O/H2 ratio, RuO2: {ratio_ru:.1e}")
print(f"Threshold H2O/H2 ratio, SiO2: {ratio_si:.1e}")
print(f"Equilibrium water pressure, silica to solid Si only: {silica_water:.1e} Torr")
print(f"Mean water molecules in {chamber_volume:.0f} m3: {water_count:.1e}")
print(f"H2 impingement: {flux_h2*1e-18:.2e} nm^-2 s^-1")
print(f"Model oxygen-site density: {oxygen_sites*1e-18:.0f} nm^-2")
for barrier, duration in zip(barriers, times):
    print(f"Barrier {barrier:.1f} eV: monolayer time {duration:.2e} s "
          f"= {duration/const.year:.2e} years")
print(f"Barrier for one-year monolayer time: {barrier_one_year:.2f} eV")
print(f"Minimum monolayer time when pumped, silica to solid Si only: {silica_time:.1e} s")
print(f"H-atom threshold pressure, silica to solid Si only: {atom_threshold:.1e} Torr")
print(f"H-atom pressure from thermal H2: {thermal_atoms:.1e} Torr")
print(f"Rough reaction entropy: {reaction_entropy*1000:.1f} meV/K")
print(f"Heating to {hot_temperature:.0f} K shifts DG0: {heating_shift:.2f} eV")
print(f"Rough heat-capacity change: {heat_capacity_change*1000:.1f} meV/K")
print(f"Heat-capacity correction at that temperature: {cp_shift*1000:.1f} meV")
print(f"Rough surface-energy change: {surface_energy:.1f} J/m2; "
      f"film: {film_thickness:.1f} nm")
print(f"Surface allowance, RuO2: {surface_ru:.2f} eV; SiO2: {surface_si:.2f} eV")
print(f"Rough alloy allowance: {alloy_gain:.1f} eV; glass: {glass_gain:.1f} eV")
print(f"Input-rounding allowance: {rounding_error:.2f} eV")
print(f"Silica DG after all adverse allowances: {silica_adverse:.2f} eV")
print(f"RuO2 DG after adverse allowances: {ru_adverse:.2f} eV")
print(f"Rough barrier quantum: {barrier_quantum:.2f} eV")
print(f"Tunnelling rate enhancement: {tunnelling:.1f} times")
print("all assertions hold")
```

Printed output:

```
Temperature: 298.15 K; kT: 0.02569 eV
Standard pressure: 750.06 Torr
Rough formation free energy H2O: -2.4 eV
Rough formation free energy RuO2: -2.6 eV
Rough formation free energy SiO2: -8.9 eV
Rough formation free energy H: 2.1 eV
Rough formation free energy SiH4: 0.6 eV
Rough formation free energy SiO: -1.3 eV
Per O atom, RuO2: -1.30 eV
Per O atom, H2O: -2.40 eV
Per O atom, SiO2: -4.45 eV
Model partial pressure H2: 2.0e-02 Torr
Model partial pressure H2O: 1.0e-07 Torr
Model partial pressure H: 1.0e-06 Torr
Model partial pressure SiH4: 1.0e-12 Torr
Model partial pressure SiO: 1.0e-12 Torr
RuO2 + 2 H2: standard -2.20 eV; actual -2.83 eV
SiO2 + 2 H2: standard 4.10 eV; actual 3.47 eV
SiO2 + 4 H: standard -4.30 eV; actual -3.37 eV
SiO2 + 4 H2 to SiH4: standard 4.70 eV; actual 3.73 eV
SiO2 + H2 to SiO gas: standard 5.20 eV; actual 4.01 eV
Operating H2O/H2 ratio: 5.0e-06
Threshold H2O/H2 ratio, RuO2: 3.9e+18
Threshold H2O/H2 ratio, SiO2: 2.2e-35
Equilibrium water pressure, silica to solid Si only: 4.5e-37 Torr
Mean water molecules in 1 m3: 1.4e-14
H2 impingement: 2.87e+05 nm^-2 s^-1
Model oxygen-site density: 10 nm^-2
Barrier 0.5 eV: monolayer time 9.87e+03 s = 3.13e-04 years
Barrier 0.8 eV: monolayer time 1.16e+09 s = 3.69e+01 years
Barrier 1.0 eV: monolayer time 2.79e+12 s = 8.86e+04 years
Barrier for one-year monolayer time: 0.71 eV
Minimum monolayer time when pumped, silica to solid Si only: 4.7e+30 s
H-atom threshold pressure, silica to solid Si only: 5.8e-21 Torr
H-atom pressure from thermal H2: 1.2e-35 Torr
Rough reaction entropy: 1.0 meV/K
Heating to 400 K shifts DG0: -0.10 eV
Rough heat-capacity change: -0.2 meV/K
Heat-capacity correction at that temperature: 3.1 meV
Rough surface-energy change: 2.0 J/m2; film: 1.0 nm
Surface allowance, RuO2: 0.40 eV; SiO2: 0.56 eV
Rough alloy allowance: 1.0 eV; glass: 0.1 eV
Input-rounding allowance: 0.15 eV
Silica DG after all adverse allowances: 1.34 eV
RuO2 DG after adverse allowances: -2.28 eV
Rough barrier quantum: 0.12 eV
Tunnelling rate enhancement: 3.2 times
all assertions hold
```
